# Why LOBPCG trial bases become dependent, and what repeated Cholesky repairs: verification in Python

```python
"""
Result under test: in LOBPCG a bound set by the condition number of T keeps
W = T R (preconditioned residuals) apart from the span of X (Ritz vectors) and
P (previous direction). P is taken here orthogonal to the previous X, so it
turns perpendicular to X on convergence, whereas storing the previous iterate
instead of P gives a condition number of at least cot(phi/2), phi = smallest
angle between the spans of successive iterates.
One Cholesky orthogonalization loses orthogonality as u*kappa^2; a second pass
repairs it while u*kappa^2 is small; a shifted first pass extends the range.
Symbols: H Hamiltonian (hartree), T diagonal preconditioner, S trial matrix,
kappa = largest/smallest singular value, u = unit roundoff,
loss = 2-norm of (Q^T Q - 1).
"""
import numpy as np
import mpmath as mp
from scipy.linalg import solve_triangular

rng = np.random.default_rng(7)
u = np.finfo(float).eps / 2
LinAlgError = np.linalg.LinAlgError


def unit(S):
    return S / np.linalg.norm(S, axis=0)


def kappa(S):
    s = np.linalg.svd(S, compute_uv=False)
    return s[0] / s[-1]


def loss(Q):
    return np.linalg.norm(Q.T @ Q - np.eye(Q.shape[1]), 2)


def cholesky_pass(S, shift=0.0):
    L = np.linalg.cholesky(S.T @ S + shift * np.eye(S.shape[1]))
    return solve_triangular(L, S.T, lower=True).T, L.T


def once(S):
    return cholesky_pass(S)[0]


def twice(S):
    return once(once(S))


def householder(S):
    return np.linalg.qr(S)[0]


def safe_loss(S, method):
    """Loss of orthogonality, infinite if the factorization fails."""
    try:
        value = loss(method(S))
        return value if np.isfinite(value) else np.inf
    except (LinAlgError, ValueError):
        return np.inf


def show(value):
    return "fail" if np.isinf(value) else f"{value:.1e}"


def synthetic(n, m, cond):
    """Random n x m matrix with geometric singular values from 1 to 1/cond."""
    U = householder(rng.standard_normal((n, m)))
    V = householder(rng.standard_normal((m, m)))
    return (U * np.logspace(0, -np.log10(cond), m)) @ V.T


# ---------- the squared law and its repair on synthetic matrices ----------
n_rows, n_cols = 400, 12
conds = 10.0 ** np.arange(2, 8)
mean_loss = []
print(f"unit roundoff u = {u:.3e}; synthetic S: {n_rows} x {n_cols}")
print("kappa | loss: one pass, two passes, Householder")
for cond in conds:
    first, second, house = [], [], []
    for sample in range(5):
        S = synthetic(n_rows, n_cols, cond)
        Q1, C1 = cholesky_pass(S)
        Q2, C2 = cholesky_pass(Q1)
        assert np.linalg.norm(S - Q2 @ (C2 @ C1)) < 1e-14 * np.linalg.norm(S)
        first.append(loss(Q1))
        second.append(loss(Q2))
        house.append(loss(householder(S)))
    assert max(second) < 1e-14 and max(house) < 1e-14
    mean_loss.append(np.exp(np.mean(np.log(first))))
    print(f"{cond:.0e} | {mean_loss[-1]:.1e} {max(second):.1e} {max(house):.1e}")
slope = np.polyfit(np.log(conds), np.log(mean_loss), 1)[0]
assert abs(slope - 2) < 0.15
print(f"fitted power of kappa in one-pass loss = {slope:.3f}")

# Error identity: high-precision Gram defect against the measured loss matrix.
S = synthetic(40, 6, 1e6)
Q, C = cholesky_pass(S)
mp.mp.dps = 40
S_mp, C_mp = mp.matrix(S.tolist()), mp.matrix(C.tolist())
C_inv = C_mp ** -1
defect_mp = C_inv.T * (S_mp.T * S_mp - C_mp.T * C_mp) * C_inv
defect = np.array([[float(defect_mp[i, j]) for j in range(6)] for i in range(6)])
measured = Q.T @ Q - np.eye(6)
identity_error = np.linalg.norm(defect - measured) / np.linalg.norm(measured)
assert identity_error < 1e-2
print(f"kappa 1e6: loss from Gram defect = {np.linalg.norm(defect, 2):.4e},"
      f" measured = {np.linalg.norm(measured, 2):.4e}")

# Shrinking columns by powers of two must leave Q unchanged.
S = synthetic(n_rows, n_cols, 1e4)
S_shrunk = S * 2.0 ** (-3.0 * np.arange(n_cols))
Q_plain, Q_shrunk = once(S), once(S_shrunk)
assert np.linalg.norm(Q_plain - Q_shrunk, 2) <= loss(Q_plain)
assert kappa(S_shrunk) > 1e3 * kappa(S)
print(f"column shrinking: kappa {kappa(S):.1e} -> {kappa(S_shrunk):.1e},"
      f" loss {loss(Q_plain):.1e} -> {loss(Q_shrunk):.1e}")

# Beyond the range of the plain method a shift is needed.
S = synthetic(n_rows, n_cols, 1e12)
plain_loss = safe_loss(S, twice)
shift = 11 * (n_rows * n_cols + n_cols * (n_cols + 1)) * u * np.linalg.norm(S, 2) ** 2
Q_shift = cholesky_pass(S, shift)[0]
assert safe_loss(S, once) > 0.1
assert kappa(Q_shift) < 1e8 and loss(twice(Q_shift)) < 1e-14
print(f"kappa 1e12: two plain passes: {show(plain_loss)}; shift = {shift:.2e}")
print(f"  kappa after shifted pass = {kappa(Q_shift):.1e},"
      f" loss after two more = {loss(twice(Q_shift)):.1e}")

# ---------- model Hamiltonian: two Gaussian wells in a box ----------
n_basis, box = 120, 60.0
k = np.pi * np.arange(1, n_basis + 1) / box
dx = box / 1200
x = dx * np.arange(1, 1200)
potential = (-1.0 * np.exp(-(x - 20) ** 2 / (2 * 2.0 ** 2))
             - 0.8 * np.exp(-(x - 37) ** 2 / (2 * 2.5 ** 2)))
sines = np.sqrt(2 / box) * np.sin(np.outer(x, k))
H = np.diag(k ** 2 / 2) + sines.T @ (potential[:, None] * sines) * dx
H = (H + H.T) / 2
T = 1 / (1 + k ** 2 / 2)          # kinetic preconditioner, scale 1 hartree
exact = np.linalg.eigvalsh(H)
kappa_T = T.max() / T.min()
cos_bound = (kappa_T - 1) / (kappa_T + 1)
print(f"box {box:.0f} bohr, {n_basis} sines, top kinetic {k[-1]**2/2:.2f} hartree")
print("lowest five eigenvalues (hartree):", " ".join(f"{e:.5f}" for e in exact[:5]))
print(f"kappa_T = {kappa_T:.2f}, cosine bound = {cos_bound:.4f}")


def lobpcg(start, stored, orthogonalize, tol=1e-11, max_iter=80):
    """stored: 'direction' keeps P, 'iterate' keeps the previous X."""
    m = start.shape[1]
    X = householder(start)
    theta, C = np.linalg.eigh(X.T @ H @ X)
    X = X @ C
    P = X_old = None
    history, failed = [], False
    for _ in range(max_iter + 1):
        R = H @ X - X * theta
        res = np.linalg.norm(R, axis=0) / np.linalg.norm(X, axis=0)
        if not np.all(np.isfinite(res)):
            failed = True
            break
        W = T[:, None] * R
        history.append(dict(X=X, R=R, W=W, P=P, X_old=X_old, res=res, theta=theta))
        if res.max() < tol:
            break
        extra = P if stored == "direction" else X_old
        S = unit(np.hstack([X, W] if extra is None else [X, W, extra]))
        try:
            Q = orthogonalize(S)
            values, C = np.linalg.eigh(Q.T @ H @ Q)
        except (LinAlgError, ValueError):
            failed = True
            break
        theta = values[:m]
        P = Q[:, m:] @ C[m:, :m]
        X_old, X = X, Q @ C[:, :m]
    return history, failed


start4 = T[:, None] * rng.standard_normal((n_basis, 4))
runs = {}
for m in (1, 4):
    history, failed = lobpcg(start4[:, :m], "direction", householder)
    assert not failed and history[-1]["res"].max() < 1e-11
    assert np.allclose(history[-1]["theta"], exact[:m], atol=1e-10, rtol=0)
    runs[m] = history

# ---------- conditioning of the trial bases along the reference runs ----------
largest_cos, law_cases, broken_cases = 0.0, 0, 0
for m, history in runs.items():
    rows = set(np.linspace(1, len(history) - 1, 7).astype(int))
    print(f"m={m}: iter, max residual (hartree) | kappa raw, scaled, with old X"
          " | its loss 1, 2 passes")
    for it, h in enumerate(history):
        if it == 0:
            continue
        raw = np.hstack([h["X"], h["W"], h["P"]])
        scaled = unit(raw)
        old = unit(np.hstack([h["X"], h["W"], h["X_old"]]))
        k_old = kappa(old)
        loss1, loss2 = safe_loss(old, once), safe_loss(old, twice)
        # residual orthogonality and the angle bound, above the rounding floor
        if h["res"].min() > 1e-8:
            Z = np.hstack([h["X"], unit(h["P"])])
            assert np.abs(unit(h["R"]).T @ Z).max() < 1e-4
            cosine = np.linalg.norm(householder(unit(h["W"])).T @ householder(Z), 2)
            assert cosine <= cos_bound + 1e-3
            largest_cos = max(largest_cos, cosine)
        # two successive iterates: singular values fixed by the smallest angle
        sin_phi = min(1.0, np.linalg.svd(h["P"], compute_uv=False)[-1])
        k_pair = kappa(np.hstack([h["X"], h["X_old"]]))
        if k_pair < 1e9:
            predicted = 1 / np.tan(np.arcsin(sin_phi) / 2)
            assert abs(k_pair / predicted - 1) < 1e-3
        assert k_old >= 0.99 * k_pair or k_pair > 1e12
        if m == 1:
            limit = np.sqrt(kappa_T * (1 + sin_phi) / (1 - sin_phi))
            assert kappa(scaled) <= 1.01 * limit
        if 1e3 < k_old < 1e7:
            size = n_basis * old.shape[1] + old.shape[1] * (old.shape[1] + 1)
            assert loss1 < size * u * k_old ** 2 and loss2 < 1e-14
            law_cases += 1
        if k_old > 1e9:
            assert loss1 > 0.1
            broken_cases += 1
        if it in rows:
            print(f"{it:3d} {h['res'].max():.1e} | {kappa(raw):.1e}"
                  f" {kappa(scaled):.1e} {k_old:.1e} | {show(loss1)} {show(loss2)}")
assert law_cases >= 3 and broken_cases >= 1
print(f"largest cosine between span W and span[X,P] = {largest_cos:.4f}")

# Small columns alone do no harm to one Cholesky pass.
h = runs[1][-1]
raw = np.hstack([h["X"], h["W"], h["P"]])
assert kappa(raw) > 1e9 and loss(once(raw)) < 1e-13
print(f"m=1 last raw basis: kappa = {kappa(raw):.1e}, one-pass loss = {loss(once(raw)):.1e}")
h = runs[4][-1]
print(f"m=4 last step, inside blocks: kappa(W) = {kappa(unit(h['W'])):.1e},"
      f" kappa(P) = {kappa(unit(h['P'])):.1e}")

# Ritz residuals of a Krylov space are parallel although they are not small.
columns = [start4[:, 0]]
for _ in range(3):
    columns.append(H @ columns[-1])
K = householder(unit(np.array(columns).T))
theta, C = np.linalg.eigh(K.T @ H @ K)
X = K @ C
R = H @ X - X * theta
s = np.linalg.svd(unit(R), compute_uv=False)
assert s[1] / s[0] < 1e-10 and np.linalg.norm(R, axis=0).max() > 1e-3
print(f"Krylov block of 4: largest residual {np.linalg.norm(R, axis=0).max():.2e}"
      f" hartree, second/first singular value {s[1]/s[0]:.1e}")

# ---------- actual solver runs with Cholesky orthogonalization ----------
print("solver runs, m=4, target residual 1e-11 hartree:")
best = {}
for stored in ("iterate", "direction"):
    for name, method in (("one pass", once), ("two passes", twice)):
        history, failed = lobpcg(start4, stored, method)
        best[stored, name] = min(h["res"].max() for h in history)
        if failed:
            outcome = "Cholesky breakdown"
        elif history[-1]["res"].max() < 1e-11:
            outcome = "converged"
        else:
            outcome = "stalled"
        print(f"  old {stored}, {name}: {outcome}, {len(history)-1} iterations,"
              f" best {best[stored, name]:.1e} hartree")
assert best["iterate", "one pass"] > 1e-10
assert best["direction", "two passes"] < 1e-11

print("all good")
```

Output:

```
unit roundoff u = 1.110e-16; synthetic S: 400 x 12
kappa | loss: one pass, two passes, Householder
1e+02 | 2.4e-13 6.9e-16 9.2e-16
1e+03 | 1.6e-11 6.9e-16 9.1e-16
1e+04 | 1.2e-09 9.1e-16 9.4e-16
1e+05 | 8.0e-08 9.0e-16 8.9e-16
1e+06 | 1.3e-05 9.1e-16 7.1e-16
1e+07 | 1.3e-03 1.0e-15 9.0e-16
fitted power of kappa in one-pass loss = 1.951
kappa 1e6: loss from Gram defect = 2.7447e-05, measured = 2.7447e-05
column shrinking: kappa 1.0e+04 -> 3.3e+12, loss 5.3e-09 -> 5.3e-09
kappa 1e12: two plain passes: fail; shift = 6.05e-12
  kappa after shifted pass = 2.5e+06, loss after two more = 6.8e-16
box 60 bohr, 120 sines, top kinetic 19.74 hartree
lowest five eigenvalues (hartree): -0.77360 -0.63621 -0.37450 -0.34245 -0.12340
kappa_T = 20.71, cosine bound = 0.9079
m=1: iter, max residual (hartree) | kappa raw, scaled, with old X | its loss 1, 2 passes
  1 8.0e-01 | 3.4e+00 2.2e+00 3.7e+00 | 6.3e-15 3.4e-16
  5 4.0e-02 | 5.7e+01 1.3e+00 2.9e+01 | 3.0e-13 1.1e-16
  9 6.3e-04 | 4.2e+03 1.4e+00 1.3e+03 | 1.1e-10 3.3e-16
 14 5.6e-06 | 4.2e+05 1.2e+00 7.9e+04 | 1.7e-06 4.4e-16
 18 3.0e-08 | 9.4e+07 1.3e+00 2.0e+07 | 6.2e-02 4.4e-16
 22 1.7e-09 | 1.8e+09 1.2e+00 4.5e+08 | 9.7e-01 2.3e-16
 27 4.0e-12 | 6.1e+11 1.3e+00 2.6e+11 | fail fail
m=4: iter, max residual (hartree) | kappa raw, scaled, with old X | its loss 1, 2 passes
  1 7.8e-01 | 7.5e+00 2.7e+00 5.6e+00 | 3.4e-15 6.7e-16
  5 1.4e-01 | 2.0e+03 1.1e+01 5.6e+02 | 2.6e-11 6.9e-16
 10 1.2e-03 | 2.0e+07 4.9e+01 5.8e+06 | 1.1e-03 7.1e-16
 15 4.5e-06 | 8.3e+10 1.8e+01 3.2e+10 | fail fail
 19 6.5e-08 | 6.6e+13 1.4e+01 1.8e+13 | fail fail
 24 5.2e-10 | 1.4e+16 2.6e+01 2.4e+16 | fail fail
 29 4.5e-12 | 1.5e+16 1.8e+01 1.2e+16 | fail fail
largest cosine between span W and span[X,P] = 0.5674
m=1 last raw basis: kappa = 6.1e+11, one-pass loss = 7.1e-16
m=4 last step, inside blocks: kappa(W) = 1.1e+01, kappa(P) = 1.2e+01
Krylov block of 4: largest residual 4.10e+00 hartree, second/first singular value 2.4e-15
solver runs, m=4, target residual 1e-11 hartree:
  old iterate, one pass: Cholesky breakdown, 12 iterations, best 1.3e-04 hartree
  old iterate, two passes: Cholesky breakdown, 13 iterations, best 4.0e-05 hartree
  old direction, one pass: converged, 28 iterations, best 8.0e-12 hartree
  old direction, two passes: converged, 28 iterations, best 6.6e-12 hartree
all good
```
